# Exponential energy tails of field-heated carriers with optical-phonon losses, part 1

(Sections cited here and not found follow in the second part.)

## Part 1. The nearly isotropic expansion and its tail

### The decision that depends on the tail

A calculation that uses a simple formula for the carriers able to surmount an oxide barrier must settle two questions. The first is whether the distribution far above the mean energy may be represented by one exponential, $f_0\propto e^{-\varepsilon/\Theta}$. The second is whether the usual two-term angular expansion gives $\Theta$ accurately enough. The barrier population depends on the ratio of barrier energy to $\Theta$ through an exponential, so a small error in $\Theta$ is magnified.

For the model treated here, one exponential is justified at high energy when the carrier mean free paths do not depend on energy. The two-term expansion gives the leading high-field value of $\Theta$. It does not give the first correction completely, because the anisotropy it discards contributes at the same order. Part 1 derives the two-term result. Part 2 restores all angles and removes the assumption of constant mean free paths.

### The kinetic equation

Carriers of charge magnitude $q$ move in a spatially uniform, steady field of magnitude $F$. The $z$ axis points along the force, so the force is $+qF$ for either sign of charge. The band is parabolic and isotropic, with $\varepsilon=\hbar^2k^2/2m$ and speed $v=\hbar k/m$. The occupation $f$ is small enough for Pauli blocking to be neglected. In steady state,

$$\frac{qF}{\hbar}\frac{\partial f}{\partial k_z}=C[f],$$

where $C$ is the rate of change due to collisions. Let $\mu=k_z/k$. Then $\partial k/\partial k_z=\mu$ and $\partial\mu/\partial k_z=1/k-k_z^2/k^3=(1-\mu^2)/k$. With $d\varepsilon/dk=\hbar v$, the equation becomes

$$qF\left[v\mu\frac{\partial f}{\partial\varepsilon}+\frac{1-\mu^2}{\hbar k}\frac{\partial f}{\partial\mu}\right]=C[f]. \tag{1}$$

The first term is heating or cooling by the field. The second turns the direction of motion towards the force.

Optical phonons have one energy $E$ and remain in equilibrium at the lattice temperature $T$, with occupation $N=1/(e^{E/k_BT}-1)$. Their matrix element is independent of angle and energy. If $g(\varepsilon)$ is the density of states, the emission rate is $c(N+1)g(\varepsilon-E)$ and the absorption rate is $cNg(\varepsilon+E)$, with a constant $c$. By convention $g=0$ at negative energy. An isotropic elastic process has rate $c_{el}g(\varepsilon)$. The total rate is therefore

$$\Gamma(\varepsilon)=c[(N+1)g(\varepsilon-E)+Ng(\varepsilon+E)]+c_{el}g(\varepsilon).$$

Let $f_0(\varepsilon)$ be the average of $f$ over directions. Carriers scattered into a state arrive from all directions with equal weight, so

$$C[f]=c[(N+1)g(\varepsilon+E)f_0(\varepsilon+E)+Ng(\varepsilon-E)f_0(\varepsilon-E)]+c_{el}g(\varepsilon)f_0(\varepsilon)-\Gamma(\varepsilon)f. \tag{2}$$

The first term describes emission from $\varepsilon+E$, and the second describes absorption from $\varepsilon-E$.

### Constant mean free paths at high energy

In a three-dimensional parabolic band both $g$ and $v$ are proportional to $\sqrt\varepsilon$. Define $M=2N+1$ and

$$\lambda_{op}=\frac{v}{cMg},\qquad \lambda_{el}=\frac{v}{c_{el}g},\qquad \frac1\lambda=\frac1{\lambda_{op}}+\frac1{\lambda_{el}},\qquad w=\frac{\lambda}{\lambda_{op}}.$$

All four quantities are constants. The number $w$ is the fraction of high-energy collisions that involve an optical phonon. The full path $\lambda(\varepsilon)=v/\Gamma$ differs slightly from $\lambda$ because the final energies are displaced by $\pm E$. Using $\sqrt{1\pm E/\varepsilon}\simeq1\pm E/2\varepsilon$,

$$\frac{\Gamma}{v}=\frac1\lambda+\frac{-(N+1)+N}{M\lambda_{op}}\frac{E}{2\varepsilon}+\cdots=\frac1\lambda-\frac{E}{2M\lambda_{op}\varepsilon}+\cdots.$$

Inversion gives

$$\lambda(\varepsilon)=\lambda\left(1+\frac{\delta}{\varepsilon}+\cdots\right),\qquad \delta=\frac{wE}{2M}. \tag{3}$$

This correction will affect the prefactor of the tail, but not its exponent.

### Two moments of the equation

For a nearly isotropic distribution, write $f=f_0(\varepsilon)+f_1(\varepsilon)\mu$ and drop higher Legendre polynomials. Angular averages, denoted by $\langle\cdots\rangle=\frac12\int_{-1}^{1}\cdots d\mu$, satisfy $\langle\mu^2\rangle=1/3$, and odd powers average to zero.

The average of (1) needs only $\langle\mu f\rangle=f_1/3$. Integration by parts gives $\langle(1-\mu^2)\partial f/\partial\mu\rangle=2\langle\mu f\rangle=2f_1/3$, because $1-\mu^2$ vanishes at both limits. Since $\hbar kv=2\varepsilon$, we have $1/\hbar k=v/2\varepsilon$, and

$$\frac{qFv}{3}\left(\frac{df_1}{d\varepsilon}+\frac{f_1}{\varepsilon}\right)=C_0. \tag{4}$$

Here $C_0$ is the angular average of the collision term. These averages hold for any angular dependence, so (4) does not rely on the two-term truncation.

Next multiply (1) by $3\mu$ and average. The $f_0$ contribution is $3\langle\mu^2\rangle f_0'=f_0'$. The $f_1$ contributions contain $\langle\mu^3\rangle$ and $\langle\mu(1-\mu^2)\rangle$, both zero. On the right, isotropic in-scattering has no component along $\mu$, leaving $-\Gamma f_1$. Therefore

$$f_1=-qF\lambda(\varepsilon)\frac{df_0}{d\varepsilon}. \tag{5}$$

The minus sign makes $f_1$ positive for a falling distribution: more carriers move along the force than against it. Equation (5) is where the omitted second Legendre component would enter.

### Balance of upward and downward energy flow

Because $gv=K\varepsilon$ with $K$ constant, multiplying (4) by $g$ gives

$$\frac{dJ}{d\varepsilon}=gC_0,\qquad J(\varepsilon)=\frac{qF}{3}gvf_1. \tag{6}$$

Indeed, $d(K\varepsilon f_1)/d\varepsilon=gv(f_1'+f_1/\varepsilon)$. The quantity $J$ is the net rate at which the field carries particles upward through energy $\varepsilon$.

Define the net downward phonon rate between the levels $x+E$ and $x$ by

$$R(x)=cg(x)g(x+E)[(N+1)f_0(x+E)-Nf_0(x)].$$

The elastic terms cancel in the angular average. The remaining terms are arrivals from above minus departures to below, so

$$gC_0=R(\varepsilon)-R(\varepsilon-E)=\frac{d}{d\varepsilon}\int_{\varepsilon-E}^{\varepsilon}R(x)\,dx.$$

For $\varepsilon<E$ the lower limit is zero, since $g$ vanishes below the band edge. Integrate (6). Both $J$ and the phonon integral vanish at $\varepsilon=0$, which removes the constant of integration:

$$J(\varepsilon)=\int_{\max(0,\varepsilon-E)}^{\varepsilon}R(x)\,dx. \tag{7}$$

Every carrier driven upward by the field is balanced by a net phonon transition crossing the same energy downward. This statement assumes a steady population without generation, recombination or impact ionization.

### The two-term tail condition

At energies much larger than $E$, the product $cg(x)g(x+E)$ in (7) approaches $gv/(M\lambda_{op})$, evaluated at $\varepsilon$. Try $f_0=e^{-\kappa\varepsilon}$ with $\kappa=1/\Theta$. Equation (5) makes the left side of (7)

$$J=\frac{gv(qF)^2\lambda\kappa}{3}e^{-\kappa\varepsilon}.$$

The two phonon integrals are

$$\int_{\varepsilon-E}^{\varepsilon}e^{-\kappa(x+E)}dx=\frac{e^{-\kappa\varepsilon}}{\kappa}(1-e^{-\kappa E}),\qquad
\int_{\varepsilon-E}^{\varepsilon}e^{-\kappa x}dx=\frac{e^{-\kappa\varepsilon}}{\kappa}(e^{\kappa E}-1).$$

Combining them with weights $N+1$ and $-N$ gives $M(1-B)e^{-\kappa\varepsilon}/\kappa$, where

$$B=\frac{(N+1)e^{-\kappa E}+Ne^{\kappa E}}{M}. \tag{8}$$

Cancel the common factor $gve^{-\kappa\varepsilon}$ and multiply by $\kappa\lambda_{op}$:

$$D\kappa^2=1-B,\qquad D=\frac{(qF)^2\lambda\lambda_{op}}3. \tag{9}$$

Equivalently, multiply by $w=\lambda/\lambda_{op}$ and set $a=qF\lambda\kappa$:

$$\frac{a^2}{3}=w(1-B). \tag{10}$$

From (5), $f_1/f_0=a$. The two-term closure therefore requires $a\ll1$.

At zero field the nontrivial solution has $B=1$. Rearranging (8) gives

$$(N+1)(1-e^{-\kappa E})=Ne^{\kappa E}(1-e^{-\kappa E}),$$

so $e^{\kappa E}=(N+1)/N=e^{E/k_BT}$ and $\Theta=k_BT$. Thus the condition recovers thermal equilibrium without a separate low-field formula.

### High-field expansion within two terms

When $\Theta\gg E$, expand (8) in powers of $\kappa E$:

$$1-B=\frac{E\kappa}{M}-\frac{E^2\kappa^2}{2}+\frac{E^3\kappa^3}{6M}+\cdots.$$

Insert this in (9), multiply by $M/(E\kappa^2)$ and solve for $\Theta=1/\kappa$:

$$\Theta=\frac{MD}{E}+\frac{ME}{2}-\frac{E^2}{6\Theta}+\cdots. \tag{11}$$

The leading term is

$$\Theta_0=\frac{(qF)^2\lambda\lambda_{op}M}{3E}.$$

The field makes the energy perform a random walk, because successive flights gain or lose energy according to their direction. Optical phonons remove on average $E/M$ per optical collision at high energy, since the fraction emitting is $(N+1)/M$ and the fraction absorbing is $N/M$. The ratio of field diffusion to this loss sets $\Theta_0$. The second term, $ME/2$, comes from the random exchange of whole phonons. Since $M=\coth(E/2k_BT)$, it tends to $k_BT$ when $k_BT\gg E$.

At leading order, $a\simeq qF\lambda/\Theta_0=3E/(MqF\lambda_{op})$. In this high-field range, a stronger field makes the tail more isotropic when the paths are constant, because $\Theta$ grows as $F^2$ while the energy gained over one path grows as $F$. At low field the trend is the opposite, because $\Theta$ stays near $k_BT$ and $a$ grows with $F$. Elastic scattering cancels from this estimate of $a$: it shortens $\lambda$ and lowers $\Theta_0$ in the same proportion. The cancellation holds only while $\Theta_0\gg E$. Since $1-B<1$, equation (10) gives $a<\sqrt{3w}$, so elastic scattering strong enough to make $w$ small does make the tail more isotropic.

### A weak power-law prefactor

The next order at large energy determines $p$ in $f_0\sim\varepsilon^pe^{-\kappa\varepsilon}$. This matters when $\Theta$ is extracted from a finite range of energies. Using $cg(\varepsilon)g(\varepsilon')=K\sqrt{\varepsilon\varepsilon'}/(M\lambda_{op})$, equations (3), (5) and (6) give

$$\begin{aligned}
0={}&\frac{d}{d\varepsilon}[D(\varepsilon+\delta)f_0']\\
&+\frac{\sqrt{\varepsilon(\varepsilon+E)}}M[(N+1)f_0(\varepsilon+E)-Nf_0]\\
&-\frac{\sqrt{\varepsilon(\varepsilon-E)}}M[(N+1)f_0-Nf_0(\varepsilon-E)].
\end{aligned}$$

Use $f_0'/f_0=-\kappa+p/\varepsilon$, $f_0''/f_0=\kappa^2-2p\kappa/\varepsilon+\cdots$, and $f_0(\varepsilon\pm E)/f_0=e^{\mp\kappa E}(1\pm pE/\varepsilon+\cdots)$. The square roots are $\varepsilon\pm E/2+\cdots$. Terms proportional to $\varepsilon$ reproduce (9). The constant terms give

$$D(\delta\kappa^2-2p\kappa-\kappa)+\frac E2\left(A+\frac1M\right)+pEA=0,$$

with $A=[(N+1)e^{-\kappa E}-Ne^{\kappa E}]/M$. Hence

$$p=\frac{D(\delta\kappa^2-\kappa)+(E/2)(A+1/M)}{2D\kappa-EA}. \tag{12}$$

In equilibrium $D=0$ and $A=-1/M$, so $p=0$. For small phonon steps and $\Theta\gg k_BT$, $D\kappa\to E/M$ and $A\to1/M$, and $p$ again tends to zero. Equation (12) belongs to the two-term equation; the angular terms restored in Part 2 can change the prefactor.

### The two-term numbers

The example describes electrons in 4H-SiC beside its oxide, using rough model parameters: $F=1$ MV/cm, $T=300$ K, $E=0.10$ eV and $\lambda_{op}=\lambda_{el}=5$ nm. Then $N=0.0213$, $M=1.0427$, $\lambda=2.5$ nm and $w=0.5$. The field gives 0.1 eV per nm, so $qF\lambda=0.25$ eV and $qF\lambda_{op}=0.50$ eV. Therefore

$$D=\frac{0.25\times0.50}{3}=0.0417\ \mathrm{eV}^2,\qquad \Theta_0=\frac{1.0427\times0.04167}{0.10}=0.434\ \mathrm{eV}.$$

The phonon-step term adds 0.052 eV and the last term in (11) subtracts about 0.003 eV. Solving (10) gives $\Theta=0.483$ eV.

A direct grid solution of the two-term equation, fitted at 3, 5 and 8 eV with local slope $\kappa-p/\varepsilon+C/\varepsilon^2$, also gives 0.483 eV. Its prefactor power is 0.0480, against 0.0481 from (12). At 2.7 eV the slope correction $p/\varepsilon$ is about 0.018 per eV, roughly 1% of $\kappa$. The tail of the two-term equation is therefore well described. Whether that equation describes the full angular distribution is a separate matter, because here $a=0.25/0.483=0.52$ is not very small.

## Part 2. All angles, implementation and limits of validity

### Quantities carried forward

The force is $qF$, the phonon energy is $E$, and $M=2N+1$. The constant optical, elastic and total mean free paths are $\lambda_{op}$, $\lambda_{el}$ and $\lambda$, with $w=\lambda/\lambda_{op}$. The tail is $f_0\sim e^{-\kappa\varepsilon}$ up to a power of energy, with $\kappa=1/\Theta$ and $a=qF\lambda\kappa$. Phonon exchange enters through

$$B=\frac{(N+1)e^{-\kappa E}+Ne^{\kappa E}}M.$$

The two-term condition is $a^2/3=w(1-B)$. Its leading high-field solution is $\Theta_0=(qF)^2\lambda\lambda_{op}M/(3E)$.

### Keeping the full angular dependence

At large energy, write $f=\phi(\mu)e^{-\kappa\varepsilon}$. In the field operator the turning term contains $1/\hbar k=v/2\varepsilon$, while the energy derivative supplies $v\kappa$. Their ratio is of order $1/(\kappa\varepsilon)$, provided that $\phi$ is a smooth function of angle. Turning therefore affects the prefactor but not the leading exponential.

Let $\phi_0=\langle\phi\rangle$. The in-scattering rate from optical phonons is $(v/\lambda_{op})B\phi_0$ and that from elastic collisions is $(v/\lambda_{el})\phi_0$. Equation (1) becomes

$$-qFv\kappa\mu\phi=\frac v{\lambda_{op}}B\phi_0+\frac v{\lambda_{el}}\phi_0-\frac v\lambda\phi.$$

Divide by $v/\lambda$ and use $\lambda/\lambda_{el}=1-w$:

$$(1-a\mu)\phi=[1-w(1-B)]\phi_0. \tag{13}$$

The occupation must be positive and finite in every direction, so $a<1$. Divide by $1-a\mu$ and average over angles, using

$$\frac12\int_{-1}^{1}\frac{d\mu}{1-a\mu}=\frac1{2a}\ln\frac{1+a}{1-a}=\frac{\operatorname{artanh}a}{a}.$$

The factor $\phi_0$ cancels, leaving

$$1-\frac{a}{\operatorname{artanh}a}=w(1-B). \tag{14}$$

This is the all-angle tail condition for the stated scattering model. It implies $\Theta>qF\lambda$. It also shows how the distribution ceases to be nearly isotropic: as $a$ approaches one, $1/(1-a\mu)$ concentrates the tail along the force.

For constant mean free paths, the tail is exponential at high energy, and equation (14) fixes $\Theta$ with the full angular dependence included. It remains to solve that condition, find the high-field correction missed by the two-term expansion, test the result numerically, and examine varying paths and the model's other limits.
